**Linear spin splitting in bulk wurtzite: symmetry, lattice model and a doped GaN layer**

For an s-like conduction band in crystal class C6v, the program tests that the only spin term linear in the wavevector **k** is α **c**·(**σ**×**k**), where **c** is the polar axis from cation to anion, **σ** are the Pauli matrices and α is a real constant. Averaging over explicit group matrices, it asserts one linear invariant for C6v, none for Td, D3h and D6h, and two for D6. It then builds an sp³ tight-binding crystal with atomic spin-orbit coupling and asserts that its band-edge splitting follows 2|α|k∥, where k∥ is the wavevector component perpendicular to **c**, and vanishes along **c**. It also asserts that α agrees with a perturbation sum at weak spin-orbit coupling and vanishes for equal axial and basal hoppings. Reversing the polarity changes the sign of the coefficient in fixed axes; since **c** reverses too, α defined relative to **c** is unchanged. The output gives α = −0.0979 meV nm for the round model parameters, a nearly cubic splitting for ideal zinc blende, and a linear one when one of its bonds is changed. For an n-GaN layer with rough typical inputs, the linear splitting at the Fermi level is 0.80 meV and the two orbits' oscillation frequencies differ by 1.38 T. At a reference field of twice that difference, 2.76 T, collision broadening of 29 meV suppresses the oscillations by about 25 orders of magnitude. The program also prints the sizes of the neglected cubic, Zeeman, thermal and band-shape effects.

## Numerical check

```python
"""
Result under test: for an s-like conduction band of bulk wurtzite (class C6v)
the only spin term linear in the wavevector k is
    H1 = alpha * c.(sigma x k) = alpha*(sigma_x k_y - sigma_y k_x),
with splitting 2*|alpha|*k_parallel and no applied field.
c: unit vector from cation to anion along the axial bond; sigma: Pauli matrices.
Tests: group averaging over explicit matrices, and an sp3 tight-binding crystal
with atomic spin-orbit coupling lambda*L.sigma. Lengths in nm, energies in eV
for the crystal model and in meV for the doped-layer example.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


# ---------- point groups as explicit 3x3 matrices ----------
def rot_z(degrees):
    t = np.radians(degrees)
    return np.array([[np.cos(t), -np.sin(t), 0],
                     [np.sin(t), np.cos(t), 0], [0, 0, 1.0]])


def close_group(generators):
    elements = [np.eye(3)]
    for element in elements:          # the list grows while it is scanned
        for g in generators:
            new = g @ element
            if not any(np.allclose(new, old, atol=1e-8) for old in elements):
                elements.append(new)
        assert len(elements) <= 48
    return elements


def count_invariants(group, order):
    total = 0.0
    for R in group:
        t1, t2, t3 = np.trace(R), np.trace(R @ R), np.trace(R @ R @ R)
        chi_k = t1 if order == 1 else (t1**3 + 3 * t1 * t2 + 2 * t3) / 6
        total += chi_k * np.linalg.det(R) * t1
    return total / len(group)


mirror_x = np.diag([-1.0, 1, 1])
mirror_z = np.diag([1.0, 1, -1])
c3_diagonal = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
groups = {
    "C6v": close_group([rot_z(60), mirror_x]),
    "Td": close_group([mirror_z @ rot_z(90), c3_diagonal]),
    "D3h": close_group([rot_z(120), mirror_x, mirror_z]),
    "D6h": close_group([rot_z(60), mirror_x, -np.eye(3)]),
    "D6": close_group([rot_z(60), np.diag([1.0, -1, -1])]),
}
assert [len(g) for g in groups.values()] == [12, 24, 12, 24, 12]
linear_count = {n: count_invariants(g, 1) for n, g in groups.items()}
cubic_count = {n: count_invariants(groups[n], 3) for n in ("C6v", "Td")}
assert np.allclose(list(linear_count.values()), [1, 0, 0, 0, 2], atol=1e-9)
assert np.allclose(list(cubic_count.values()), [2, 1], atol=1e-9)


def group_average(matrix, group):
    return sum(np.linalg.det(R) * R @ matrix @ R.T for R in group) / len(group)


generic = np.random.default_rng(1).normal(size=(3, 3))
averaged = group_average(generic, groups["C6v"])
polar_form = np.array([[0, -1.0, 0], [1, 0, 0], [0, 0, 0]])
assert abs(averaged[1, 0]) > 1e-3
assert np.allclose(averaged, averaged[1, 0] * polar_form, atol=1e-12)
# rotations alone leave three constants; the mirror removes two of them
only_rotations = close_group([rot_z(60)])
rotation_count = count_invariants(only_rotations, 1)
assert abs(rotation_count - 3) < 1e-9

# ---------- sp3 tight-binding crystals ----------
BOND = 0.195                                    # nm
V_SS, V_SP, V_PPS, V_PPP = -1.5, 2.8, 4.4, -1.2  # eV
CATION = (2.5, 8.0, 0.04)                       # E_s, E_p, lambda in eV
ANION = (-12.0, 0.0, 0.01)


def wurtzite_bonds(polarity=1):
    a = BOND * np.sqrt(8 / 3)
    c = 8 * BOND / 3
    cell = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    cations = np.array([[1 / 3, 2 / 3, 0], [2 / 3, 1 / 3, 1 / 2]])
    anions = cations + [0, 0, 3 / 8]
    bonds = []
    for i, j in itertools.product(range(2), repeat=2):
        for shift in itertools.product((-2, -1, 0, 1, 2), repeat=3):
            v = (anions[j] + shift - cations[i]) @ cell
            if abs(np.linalg.norm(v) - BOND) < 1e-6:
                bonds.append((i, j, v * [1, 1, polarity]))
    assert len(bonds) == 8
    return bonds


WZ = (wurtzite_bonds(), 2)
WZ_FLIPPED = (wurtzite_bonds(-1), 2)
# zinc blende: every cation has the same tetrahedron, one pair per cell
ZB = ([(0, 0, v) for i, j, v in WZ[0] if i == 0], 1)
assert len(ZB[0]) == 4


def orbital_matrix(crystal, k, ratio, axis=None, atoms=(CATION, ANION)):
    """Spinless H(k), or its k-derivative if axis is given.
    ratio = axial hopping / basal hopping."""
    bonds, pairs = crystal
    H = np.zeros((8 * pairs, 8 * pairs), complex)
    for i, j, v in bonds:
        u = v / np.linalg.norm(v)
        hop = np.zeros((4, 4))
        hop[0, 0] = V_SS
        hop[0, 1:] = V_SP * u
        hop[1:, 0] = -V_SP * u
        hop[1:, 1:] = V_PPP * np.eye(3) + (V_PPS - V_PPP) * np.outer(u, u)
        factor = np.exp(1j * np.dot(k, v)) * (ratio if abs(u[2]) > 0.9 else 1)
        if axis is not None:
            factor = factor * 1j * v[axis]
        row, col = 4 * i, 4 * (pairs + j)
        H[row:row + 4, col:col + 4] += factor * hop
    H = H + H.conj().T
    if axis is None:
        levels = []
        for atom in atoms:
            levels += [atom[0], atom[1], atom[1], atom[1]] * pairs
        H = H + np.diag(levels)
    return H


def angular_matrices(pairs, scale=1.0, atoms=(CATION, ANION)):
    result = []
    for j in range(3):
        L = np.zeros((4, 4), complex)
        for a, b in itertools.permutations(range(3), 2):
            L[1 + a, 1 + b] = -1j * (j - a) * (a - b) * (b - j) / 2
        strengths = np.repeat([atoms[0][2], atoms[1][2]], pairs) * scale
        result.append(np.kron(np.diag(strengths), L))
    return result


L_x, L_y, L_z = [m[1:4, 1:4] / CATION[2] for m in angular_matrices(1)]
assert np.allclose(L_x @ L_y - L_y @ L_x, 1j * L_z)


def full_matrix(crystal, k, ratio, scale=1.0, atoms=(CATION, ANION)):
    H = np.kron(orbital_matrix(crystal, k, ratio, atoms=atoms), np.eye(2))
    for lam, s in zip(angular_matrices(crystal[1], scale, atoms), SIGMA):
        H = H + np.kron(lam, s)
    return H


def splitting(crystal, k, ratio):
    E = np.linalg.eigvalsh(full_matrix(crystal, k, ratio))
    first = 8 * crystal[1]
    return E[first + 1] - E[first]


def reference_state(pairs):
    ref = np.zeros(8 * pairs)
    ref[0:4 * pairs:4] = 1 / np.sqrt(pairs)
    return ref


def linear_tensor(crystal, ratio, scale=1.0):
    """A_ij of H1 = sum A_ij k_i sigma_j, by projection on the Gamma doublet."""
    pairs = crystal[1]
    E, U = np.linalg.eigh(full_matrix(crystal, np.zeros(3), ratio, scale))
    first = 8 * pairs
    assert E[first] - E[first - 1] > 1.0 and E[first + 2] - E[first] > 0.1
    doublet = U[:, first:first + 2]
    overlap = np.kron(reference_state(pairs)[None, :], np.eye(2)) @ doublet
    left, singular, right = np.linalg.svd(overlap)
    assert singular.min()**2 > 0.5
    doublet = doublet @ (left @ right).conj().T
    A = np.zeros((3, 3))
    for i in range(3):
        V = np.kron(orbital_matrix(crystal, np.zeros(3), ratio, i), np.eye(2))
        M = doublet.conj().T @ V @ doublet
        assert abs(np.trace(M)) < 1e-10      # no spin-independent linear term
        A[i] = [np.trace(M @ s).real / 2 for s in SIGMA]
    return A


def alpha_of(A):
    return (A[1, 0] - A[0, 1]) / 2


def alpha_perturbative(crystal, ratio, scale=1.0):
    E, U = np.linalg.eigh(orbital_matrix(crystal, np.zeros(3), ratio))
    s = 4 * crystal[1]
    lam = angular_matrices(crystal[1], scale)
    A = np.zeros((3, 3))
    for i, j in itertools.product(range(3), repeat=2):
        V = U.conj().T @ orbital_matrix(crystal, np.zeros(3), ratio, i) @ U
        W = U.conj().T @ lam[j] @ U
        A[i, j] = 2 * sum((V[s, n] * W[n, s]).real / (E[s] - E[n])
                          for n in range(len(E)) if n != s)
    return alpha_of(A)


RATIO = 0.95
A = linear_tensor(WZ, RATIO)
alpha_tb = alpha_of(A)
assert abs(alpha_tb) > 1e-6
assert np.allclose(A, alpha_tb * polar_form, atol=1e-10)
small = 0.01
assert np.isclose(alpha_of(linear_tensor(WZ, RATIO, small)),
                  alpha_perturbative(WZ, RATIO, small), rtol=0.01)
alpha_first_order = alpha_perturbative(WZ, RATIO)

# splitting of the full crystal Hamiltonian against the invariant
k_small = 0.005
for theta, phi in [(90, 0), (90, 37), (40, 75)]:
    t, p = np.radians([theta, phi])
    k = k_small * np.array([np.sin(t) * np.cos(p), np.sin(t) * np.sin(p),
                            np.cos(t)])
    expected = 2 * abs(alpha_tb) * k_small * np.sin(t)
    assert np.isclose(splitting(WZ, k, RATIO), expected, rtol=5e-3)
split_axis = splitting(WZ, np.array([0, 0, 0.5]), RATIO)
assert split_axis < 1e-10
k_any = np.array([0.3, 0.2, 0.4])
assert np.allclose(np.linalg.eigvalsh(full_matrix(WZ, k_any, RATIO)),
                   np.linalg.eigvalsh(full_matrix(WZ, -k_any, RATIO)))

# spin of the upper branch for k along x
E, U = np.linalg.eigh(full_matrix(WZ, np.array([k_small, 0, 0]), RATIO))
upper = U[:, 17]
spin = [np.vdot(upper, np.kron(np.eye(16), s) @ upper).real for s in SIGMA]
assert abs(spin[0]) < 1e-5 and abs(spin[2]) < 1e-5
assert spin[1] * np.sign(alpha_tb) < -0.99

# what switches alpha on, and what reverses its sign in fixed axes
alpha_ideal = alpha_of(linear_tensor(WZ, 1.0))
assert abs(alpha_ideal) < 1e-11
growth = (alpha_of(linear_tensor(WZ, 0.998))
          / alpha_of(linear_tensor(WZ, 0.999)))
assert abs(growth - 2) < 0.04
alpha_flipped = alpha_of(linear_tensor(WZ_FLIPPED, RATIO))
assert np.isclose(alpha_flipped, -alpha_tb, rtol=1e-6)


def pz_weight(ratio):
    U = np.linalg.eigh(orbital_matrix(WZ, np.zeros(3), ratio))[1]
    return np.sum(abs(U[3::4, 8])**2)


assert pz_weight(1.0) < 1e-20 < pz_weight(RATIO)


def power_law(crystal, ratio, k):
    x = np.array([1.0, 0, 0])
    return np.log2(splitting(crystal, 2 * k * x, ratio)
                   / splitting(crystal, k * x, ratio))


power_wz = power_law(WZ, RATIO, k_small)
power_zb = power_law(ZB, 1.0, 0.1)
power_zb_polar = power_law(ZB, RATIO, k_small)
assert abs(power_wz - 1) < 0.05
assert abs(power_zb - 3) < 0.05
assert abs(power_zb_polar - 1) < 0.05
E = np.linalg.eigvalsh(full_matrix(ZB, k_any, RATIO, atoms=(CATION, CATION)))
split_homopolar = np.max(E[1::2] - E[::2])
assert split_homopolar < 1e-10

# ---------- heavily doped n-GaN layer, rough typical values ----------
density_cm3, mass, mobility_cm2 = 1e19, 0.2, 200.0
alpha, gamma, b_cubic = 0.6, 0.3, 4.0      # meV nm, meV nm^3, pure number
gap_meV, mass_ratio, g_factor = 3400.0, 1.1, 2.0
meV = 1e-3 * const.e
hb2m = const.hbar**2 / (mass * const.m_e) / meV * 1e18     # meV nm^2
k_F = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)        # 1/nm
E_F = hb2m * k_F**2 / 2
split_F = 2 * alpha * k_F


def branch_energy(k, branch):
    H = hb2m * k**2 / 2 * np.eye(2) - alpha * k * SIGMA[1]
    return np.linalg.eigvalsh(H)[branch]


k_outer, k_inner = [brentq(lambda k: branch_energy(k, b) - E_F,
                           0.5 * k_F, 1.5 * k_F, xtol=1e-14) for b in (0, 1)]
kappa = alpha / hb2m
root = np.sqrt(k_F**2 + kappa**2)
assert np.allclose([k_outer, k_inner], [root + kappa, root - kappa], rtol=1e-9)
to_tesla = const.hbar / (2 * const.e) * 1e18
F_mean = to_tesla * (k_outer**2 + k_inner**2) / 2
F_diff = to_tesla * (k_outer**2 - k_inner**2)
B_node = 2 * F_diff
beat = np.cos(2 * np.pi * to_tesla * np.array([k_outer, k_inner])**2 / B_node)
assert abs(beat.sum()) < 1e-6

tau = mass * const.m_e * mobility_cm2 * 1e-4 / const.e
broadening = const.hbar / tau / meV
mu_B_product = mobility_cm2 * 1e-4 * B_node
log_dingle = -np.pi / mu_B_product / np.log(10)
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * B_node / meV
theta = np.linspace(0, np.pi / 2, 20001)
cubic = gamma * k_F**3 * np.sin(theta) * (b_cubic * np.cos(theta)**2
                                          - np.sin(theta)**2)
worst = np.argmax(abs(cubic))
linear_there = alpha * k_F * np.sin(theta[worst])
kT_300, kT_2 = [const.k * T / meV for T in (300.0, 2.0)]


def filling_error(mu):
    filled = quad(lambda E: np.sqrt(E) * expit((mu - E) / kT_300),
                  0, E_F + 40 * kT_300, limit=200)[0]
    return filled - 2 / 3 * E_F**1.5


mu_300 = brentq(filling_error, -5 * kT_300, 2 * E_F)
mass_rise = 2 * E_F / gap_meV
k_anisotropy = mass_ratio**(1 / 6) - 1

# ---------- printed numbers ----------
print("Linear invariants:", {n: int(round(v)) for n, v in linear_count.items()})
print("Linear invariants, rotations about c only:", int(round(rotation_count)))
print("Cubic invariants:", {n: int(round(v)) for n, v in cubic_count.items()})
print("MODEL CRYSTAL (round parameters)")
print(f"bond length {BOND} nm; axial/basal hopping ratio {RATIO}")
print(f"hoppings ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PPS}, {V_PPP} eV")
print(f"cation E_s, E_p, lambda: {CATION} eV")
print(f"anion E_s, E_p, lambda: {ANION} eV")
for name, row in zip("xyz", A * 1e3):
    print(f"A_{name}j (j=x,y,z): " + ", ".join(f"{v + 0.0:.5f}" for v in row)
          + " meV nm")
print(f"alpha, full spin-orbit: {alpha_tb*1e3:.5f} meV nm")
print(f"alpha, first order in lambda: {alpha_first_order*1e3:.5f} meV nm")
print(f"alpha, polarity reversed, same axes: {alpha_flipped*1e3:.5f} meV nm")
print(f"|alpha|, equal hoppings: {abs(alpha_ideal)*1e3:.1e} meV nm")
print(f"alpha growth when hopping inequality doubles: {growth:.4f}")
print(f"p_z weight of band-edge state: {pz_weight(RATIO):.3e}")
print(f"upper-branch spin for k along x: {spin[1]:.5f} along y")
print(f"splitting at k=0.5/nm along c: {split_axis*1e3:.1e} meV")
print(f"splitting power of k, wurtzite: {power_wz:.4f}")
print(f"splitting power of k, ideal zinc blende: {power_zb:.4f}")
print(f"splitting power of k, zinc blende, one bond changed: {power_zb_polar:.4f}")
print(f"largest splitting with inversion centre: {split_homopolar*1e3:.1e} meV")
print("DOPED n-GaN LAYER (rough typical inputs)")
print(f"density {density_cm3:.0e} cm^-3; mass {mass} m0")
print(f"mobility {mobility_cm2:.0f} cm2/Vs; alpha {alpha} meV nm")
print(f"cubic gamma {gamma} meV nm^3; b {b_cubic}; g {g_factor}")
print(f"gap {gap_meV:.0f} meV; assumed mass ratio {mass_ratio}")
print(f"Fermi wavevector: {k_F:.4f} 1/nm")
print(f"Fermi energy: {E_F:.2f} meV")
print(f"linear spin splitting at equator: {split_F:.4f} meV")
print(f"outer, inner orbit radius: {k_outer:.5f}, {k_inner:.5f} 1/nm")
print(f"mean oscillation frequency: {F_mean:.2f} T")
print(f"frequency difference: {F_diff:.4f} T")
print(f"reference field, twice frequency difference: {B_node:.3f} T")
print("NEGLECTED EFFECTS")
print(f"cubic half-splitting at equator: {gamma*k_F**3:.4f} meV")
print(f"linear half-splitting at equator: {alpha*k_F:.4f} meV")
print(f"worst angle from c for cubic term: {np.degrees(theta[worst]):.1f} deg")
print(f"cubic, linear half-splitting there: {abs(cubic[worst]):.4f}, "
      f"{linear_there:.4f} meV")
print(f"Zeeman energy at reference field: {zeeman:.4f} meV")
print(f"scattering time: {tau*1e15:.2f} fs")
print(f"collision broadening hbar/tau: {broadening:.2f} meV")
print(f"spin precession per scattering time: {split_F/broadening:.4f} rad")
print(f"mobility times reference field: {mu_B_product:.4f}")
print(f"log10 of Dingle factor at reference field: {log_dingle:.1f}")
print(f"thermal energy at 2 K, 300 K: {kT_2:.4f}, {kT_300:.2f} meV")
print(f"chemical potential at 300 K: {mu_300:.2f} meV")
print(f"mass rise at Fermi level, two-band estimate: {100*mass_rise:.1f} %")
print(f"Fermi radius change from mass anisotropy: {100*k_anisotropy:.1f} %")
print("success")
```

It prints:

```
Linear invariants: {'C6v': 1, 'Td': 0, 'D3h': 0, 'D6h': 0, 'D6': 2}
Linear invariants, rotations about c only: 3
Cubic invariants: {'C6v': 2, 'Td': 1}
MODEL CRYSTAL (round parameters)
bond length 0.195 nm; axial/basal hopping ratio 0.95
hoppings ss, sp, pp-sigma, pp-pi: -1.5, 2.8, 4.4, -1.2 eV
cation E_s, E_p, lambda: (2.5, 8.0, 0.04) eV
anion E_s, E_p, lambda: (-12.0, 0.0, 0.01) eV
A_xj (j=x,y,z): 0.00000, 0.09793, -0.00000 meV nm
A_yj (j=x,y,z): -0.09793, -0.00000, -0.00000 meV nm
A_zj (j=x,y,z): -0.00000, 0.00000, 0.00000 meV nm
alpha, full spin-orbit: -0.09793 meV nm
alpha, first order in lambda: -0.09786 meV nm
alpha, polarity reversed, same axes: 0.09793 meV nm
|alpha|, equal hoppings: 7.9e-15 meV nm
alpha growth when hopping inequality doubles: 2.0008
p_z weight of band-edge state: 8.580e-04
upper-branch spin for k along x: 1.00000 along y
splitting at k=0.5/nm along c: 8.9e-13 meV
splitting power of k, wurtzite: 1.0000
splitting power of k, ideal zinc blende: 2.9929
splitting power of k, zinc blende, one bond changed: 1.0000
largest splitting with inversion centre: 8.9e-12 meV
DOPED n-GaN LAYER (rough typical inputs)
density 1e+19 cm^-3; mass 0.2 m0
mobility 200 cm2/Vs; alpha 0.6 meV nm
cubic gamma 0.3 meV nm^3; b 4.0; g 2.0
gap 3400 meV; assumed mass ratio 1.1
Fermi wavevector: 0.6665 1/nm
Fermi energy: 84.63 meV
linear spin splitting at equator: 0.7998 meV
outer, inner orbit radius: 0.66809, 0.66494 1/nm
mean oscillation frequency: 146.20 T
frequency difference: 1.3818 T
reference field, twice frequency difference: 2.764 T
NEGLECTED EFFECTS
cubic half-splitting at equator: 0.0888 meV
linear half-splitting at equator: 0.3999 meV
worst angle from c for cubic term: 31.1 deg
cubic, linear half-splitting there: 0.1223, 0.2065 meV
Zeeman energy at reference field: 0.3199 meV
scattering time: 22.74 fs
collision broadening hbar/tau: 28.94 meV
spin precession per scattering time: 0.0276 rad
mobility times reference field: 0.0553
log10 of Dingle factor at reference field: -24.7
thermal energy at 2 K, 300 K: 0.1723, 25.85 meV
chemical potential at 300 K: 77.11 meV
mass rise at Fermi level, two-band estimate: 5.0 %
Fermi radius change from mass anisotropy: 1.6 %
success
```
